\section*{Defective same-symmetry crossings of a non-Hermitian effective Hamiltonian}

When the effective Hamiltonian of two electronic states is real but not symmetric, the antisymmetric part of their coupling decides the shape of their crossing. If that part is a nonzero constant, the apex of the conical intersection is replaced by an ellipse filled with complex energies. On its boundary the matrix loses an eigenvector and the gap opens as a square root. We derive these statements, find the conditions that restore a cone, and evaluate a model of bent water.

\subsection*{Premises and conventions}

The nuclei are clamped at a geometry $q$, specified by $N_{\mathrm{int}} \ge 2$ internal coordinates. All coordinates are scaled to lengths, and gradients and distances refer to the Euclidean metric in them. The unit matrix is $\mathbf{1}$, a superscript $T$ marks the transpose, and ``eigenvector'' means right eigenvector.

\textbf{P1.} The energies of the two states are the eigenvalues of a real $2\times2$ matrix $H(q)$ that depends smoothly on $q$. Any such matrix can be written as
\begin{equation}\label{eq:H}
H = E_0 \mathbf{1} + K, \qquad K = \begin{pmatrix} X & Y+e \\ Y-e & -X \end{pmatrix},
\end{equation}
with $E_0 = (H_{11}+H_{22})/2$, $X = (H_{11}-H_{22})/2$, $Y = (H_{12}+H_{21})/2$ and $e = (H_{12}-H_{21})/2$. The quantity $e$ is an energy, and $H$ is symmetric when $e = 0$.

\textbf{P2.} There is a geometry $q_0$ at which $X = Y = 0$, and there the gradients $\nabla X$ and $\nabla Y$ are linearly independent. The plane through $q_0$ that they span is called the branching plane.

\textbf{P3.} In the region considered, $X$ and $Y$ are linear in $q - q_0$, and $e$ is a nonzero constant. The condition on $e$ is lifted when we ask how a cone can be recovered.

A matrix is \emph{defective} if it has fewer independent eigenvectors than its dimension. A \emph{true cone} is a point at which $H$ is diagonalisable with a double eigenvalue, and around which the energies are real and the gap grows linearly in every direction of the branching plane.

\subsection*{How a non-symmetric matrix arises}

A similarity transformation followed by a projection turns a symmetric Hamiltonian into a matrix of the kind in P1. Three states suffice to show this. Let $A$ be a real symmetric $2\times2$ block, coupled by a real column $w$ to a third state of energy $\omega$, and let $t$ be a column of two real amplitudes:
\begin{equation}
\mathcal{H} = \begin{pmatrix} A & w \\ w^T & \omega \end{pmatrix}, \qquad \mathcal{T} = \begin{pmatrix} 0 & 0 \\ t^T & 0 \end{pmatrix}.
\end{equation}
Since $\mathcal{T}^2 = 0$, we have $\exp(\pm\mathcal{T}) = \mathbf{1} \pm \mathcal{T}$, and multiplication gives
\begin{equation}\label{eq:block}
\exp(-\mathcal{T})\, \mathcal{H} \exp(\mathcal{T}) = \begin{pmatrix} H & w \\ f^T & \omega - t^T w \end{pmatrix},
\end{equation}
where
\begin{equation}\label{eq:f}
H = A + w t^T, \qquad f^T = w^T + \omega t^T - t^T H .
\end{equation}
Projection on the first two states keeps the block $H$, which has $e = (w_1 t_2 - w_2 t_1)/2$. If the residual $f$ vanishes, the matrix \eqref{eq:block} is block triangular, so the eigenvalues of $H$ are two of the real eigenvalues of $\mathcal{H}$. If the amplitudes leave $f \ne 0$, this argument is lost and the spectrum of $H$ has to be examined directly.

\subsection*{Eigenvalues and the two kinds of degeneracy}

This section uses P1 alone. The matrix $K$ is traceless, so its characteristic polynomial is
\begin{equation}
\det(K - \lambda \mathbf{1}) = \lambda^2 - X^2 - (Y+e)(Y-e) = \lambda^2 - D,
\end{equation}
and the energies are
\begin{equation}\label{eq:D}
E_\pm = E_0 \pm \sqrt{D}, \qquad D = X^2 + Y^2 - e^2 .
\end{equation}
We take $\sqrt{D} = i\sqrt{|D|}$ for $D < 0$ and define the gap as $\Delta E = E_+ - E_- = 2\sqrt{D}$. The energies are real and distinct for $D > 0$, form a complex-conjugate pair for $D < 0$, and coincide for $D = 0$.

Squaring $K$, the off-diagonal elements cancel and both diagonal elements equal $D$:
\begin{equation}\label{eq:square}
K^2 = D\, \mathbf{1}.
\end{equation}
At a degeneracy $X^2 + Y^2 = e^2$, which leaves two cases.

If $e = 0$ there, then $X = Y = 0$ as well, so $K = 0$ and $H = E_0 \mathbf{1}$. Every vector is an eigenvector, and the degeneracy is diagonalisable.

If $e \ne 0$ there, then $K \ne 0$, while $K^2 = 0$ by \eqref{eq:square}. Choose a vector $\xi$ with $K\xi \ne 0$. The vector $K\xi$ is annihilated by $K$ and $\xi$ is not, so the two are independent. In the basis $(K\xi, \xi)$ the Hamiltonian is the Jordan block
\begin{equation}\label{eq:jordan}
H \sim \begin{pmatrix} E_0 & 1 \\ 0 & E_0 \end{pmatrix},
\end{equation}
whose eigenvectors are the multiples of $K\xi$. A degeneracy is therefore defective if and only if $e \ne 0$ at that geometry.

The discriminant can also be written as $D = (\operatorname{tr} H)^2/4 - \det H$, which is unchanged by any invertible change of basis. The statement $K = 0$ is unchanged too. Neither the complex energies nor the defect can be removed by choosing another basis for the two states.

\subsection*{Coordinates in the branching plane}

Rotate the basis with
\begin{equation}
O(\theta) = \begin{pmatrix} \cos\theta & -\sin\theta \\ \sin\theta & \cos\theta \end{pmatrix}.
\end{equation}
The matrix $O^T K O$ again has the form \eqref{eq:H}, with
\begin{equation}\label{eq:rot}
X' = X\cos2\theta + Y\sin2\theta, \quad Y' = -X\sin2\theta + Y\cos2\theta, \quad e' = e .
\end{equation}
For a constant angle the scalar product of the new gradients is
\begin{equation}
\nabla X' \cdot \nabla Y' = \tfrac12 \left( |\nabla Y|^2 - |\nabla X|^2 \right) \sin4\theta + \nabla X \cdot \nabla Y \cos4\theta .
\end{equation}
It takes opposite values at $\theta = 0$ and $\theta = \pi/4$, so it vanishes at some angle in that interval. We adopt this basis and drop the primes.

Let $g = |\nabla X|$ and $h = |\nabla Y|$; both are positive by P2. Let $x$ and $y$ be the displacements from $q_0$ along the two gradients, now orthogonal, and let $z$ stand for the remaining $N_{\mathrm{int}} - 2$ orthogonal coordinates. By P3, $X = gx$ and $Y = hy$, that is,
\begin{equation}
H_{11} - H_{22} = 2gx, \qquad H_{12} = hy + e, \qquad H_{21} = hy - e .
\end{equation}
Equation \eqref{eq:D} becomes
\begin{equation}\label{eq:E}
E_\pm = E_0 \pm \sqrt{g^2 x^2 + h^2 y^2 - e^2}.
\end{equation}
The mean energy $E_0$ may be any smooth function of $q$, since it enters neither the gap nor the eigenvectors.

\subsection*{The ellipse and the dimension of the defective set}

The radicand in \eqref{eq:E} vanishes on the ellipse
\begin{equation}\label{eq:ellipse}
\frac{x^2}{x_e^2} + \frac{y^2}{y_e^2} = 1, \qquad x_e = \frac{|e|}{g}, \qquad y_e = \frac{|e|}{h},
\end{equation}
which encloses the area $\pi e^2/(gh)$. Outside it the energies are real. Inside it they are complex, with the common real part $E_0$ and imaginary parts that reach $\pm|e|$ at the centre. On the ellipse $D = 0$ with $e \ne 0$, so $H$ is defective at each of its points.

Because $D$ does not depend on $z$, the same ellipse appears at every $z$. The defective set is a tube, with one coordinate around the ellipse and $N_{\mathrm{int}} - 2$ along the tube:
\begin{equation}
\dim(\text{defective set}) = 1 + (N_{\mathrm{int}} - 2) = N_{\mathrm{int}} - 1 .
\end{equation}
This dimension is stable. In the branching plane $\nabla D = 2(g^2 x, h^2 y)$, which is nonzero on the ellipse. By the implicit function theorem, the single equation $D = 0$ still defines a hypersurface near each point of the tube after a smooth real perturbation of $H$ that is sufficiently small together with its first derivatives. The complex region survives too, because $D(q_0) = -e^2$ stays negative by continuity.

For a symmetric matrix, $D = X^2 + Y^2$ is a sum of squares. The equation $D = 0$ then amounts to two conditions, and the degeneracies form a seam of dimension $N_{\mathrm{int}} - 2$. For a non-symmetric matrix with variable $e$, a diagonalisable degeneracy needs the three conditions $X = Y = e = 0$. Where their gradients are independent, which requires $N_{\mathrm{int}} \ge 3$, the solutions form a set of dimension $N_{\mathrm{int}} - 3$.

\subsection*{The square-root gap}

Introduce polar variables by $gx = \rho\cos\varphi$ and $hy = \rho\sin\varphi$, with $\rho \ge 0$ an energy. The ellipse is $\rho = |e|$, and
\begin{equation}\label{eq:gap}
\Delta E = 2\sqrt{\rho^2 - e^2}.
\end{equation}
At the boundary point with angle $\varphi$, the gradient is $\nabla D = 2|e|(g\cos\varphi, h\sin\varphi)$. The outward unit normal is therefore
\begin{equation}
n = \frac{(g\cos\varphi,\ h\sin\varphi)}{\kappa}, \qquad \kappa = \sqrt{g^2\cos^2\varphi + h^2\sin^2\varphi}.
\end{equation}
A step of signed length $\delta$ along $n$ gives $gx = (|e| + g^2\delta/\kappa)\cos\varphi$ and $hy = (|e| + h^2\delta/\kappa)\sin\varphi$. On squaring and adding, the constant term cancels against $e^2$:
\begin{equation}
D = 2|e|\kappa\, \delta + \frac{g^4\cos^2\varphi + h^4\sin^2\varphi}{\kappa^2}\, \delta^2 .
\end{equation}
As $\delta \to 0$ the linear term dominates, so
\begin{equation}\label{eq:sqrt}
\Delta E = 2\sqrt{2|e|\kappa\, \delta}\; \bigl[ 1 + \mathcal{O}(\delta) \bigr].
\end{equation}
The gap is real just outside the ellipse and imaginary just inside. Its slope on the outside behaves as $\sqrt{2|e|\kappa/\delta}$ and diverges at the boundary, and so do the gradients of the two energy surfaces. Far from the ellipse, expansion of \eqref{eq:gap} in $e^2/\rho^2$ gives
\begin{equation}\label{eq:far}
\Delta E = 2\rho - \frac{e^2}{\rho} + \mathcal{O}\!\left( \frac{e^4}{\rho^3} \right),
\end{equation}
which approaches the cone $2\rho$ of the symmetric part of $H$.

These results bear on the location of crossings. The function $|\Delta E|$ has a whole ellipse of zeros in the branching plane, so a search that drives it to zero ends at a defective point and not at $q_0$. The quantity $D = (E_+ - E_-)^2/4$, by contrast, is real and smooth across the boundary. Its minimum in the plane lies at $q_0$, has the value $-e^2$, and has the principal curvatures $2g^2$ and $2h^2$. Under P3 the centre and the parameters $g$, $h$ and $|e|$ can thus be found from the two energies alone.

\subsection*{Coalescence of the eigenvectors}

At a given geometry outside the ellipse, put $\theta = \varphi/2$ in \eqref{eq:rot}. Then $X' = \rho$ and $Y' = 0$, so
\begin{equation}
O^T K O = \begin{pmatrix} \rho & e \\ -e & -\rho \end{pmatrix}.
\end{equation}
Write $s = \sqrt{\rho^2 - e^2}$. This matrix maps the column $(\rho+s, -e)^T$ to $s$ times itself, because $\rho(\rho+s) - e^2 = s(\rho+s)$ and $-e(\rho+s) + \rho e = -es$. In the same way it maps $(-e, \rho+s)^T$ to $-s$ times itself. Both columns have the squared length $(\rho+s)^2 + e^2 = 2\rho(\rho+s)$. The unit eigenvectors of $H$ are therefore
\begin{equation}\label{eq:vec}
r_+ = \frac{O(\varphi/2)}{\sqrt{2\rho(\rho+s)}} \begin{pmatrix} \rho+s \\ -e \end{pmatrix}, \qquad r_- = \frac{O(\varphi/2)}{\sqrt{2\rho(\rho+s)}} \begin{pmatrix} -e \\ \rho+s \end{pmatrix}.
\end{equation}
A rotation preserves scalar products, so their overlap is
\begin{equation}\label{eq:overlap}
r_+^T r_- = \frac{-2e(\rho+s)}{2\rho(\rho+s)} = -\frac{e}{\rho}.
\end{equation}
The vectors become orthogonal for $\rho \gg |e|$ and collinear as $\rho \to |e|$. Their common direction at the boundary is the single eigenvector of the Jordan block \eqref{eq:jordan}.

On a closed path that goes once round the ellipse and stays outside it, $\rho$ and $s$ return to their initial values while $\varphi$ changes by $2\pi$. Since $O(\theta \pm \pi) = -O(\theta)$, both vectors in \eqref{eq:vec} change sign. The same happens for $e = 0$, so a sign change round a loop does not distinguish a true cone from an enclosed defective ellipse.

\subsection*{Conditions for a true cone}

We now keep $X = gx$ and $Y = hy$ but let $e$ vary linearly in the branching plane:
\begin{equation}
e = e_0 + ax + by, \qquad \eta = \sqrt{a^2/g^2 + b^2/h^2}.
\end{equation}
Rotate the pair $(X, Y)$ into a pair $(U, W)$, with the $U$ axis along the vector $(a/g, b/h)$; if that vector is zero, any direction serves. Then $e = e_0 + \eta U$ and $D = U^2 + W^2 - (e_0 + \eta U)^2$. For $\eta \ne 1$, completing the square gives
\begin{equation}\label{eq:shift}
D = (1 - \eta^2) \left( U - \frac{\eta e_0}{1 - \eta^2} \right)^2 + W^2 - \frac{e_0^2}{1 - \eta^2}.
\end{equation}
For $\eta < 1$ and $e_0 \ne 0$, the complex region is still the interior of an ellipse. The variation of $e$ shifts and stretches the ellipse but does not close it.

A true cone needs $K = 0$ at its apex. This places the apex at $x = y = 0$ and requires $e_0 = 0$, in which case $D = (1 - \eta^2) U^2 + W^2$. There are three possibilities:
\begin{itemize}
\item For $\eta < 1$, $D$ is a positive-definite quadratic form. The gap is real and grows linearly along every ray from the origin.
\item For $\eta = 1$, $D$ vanishes along the line $W = 0$. On this line $e = U$, so $H$ is defective there except at the origin.
\item For $\eta > 1$, the energies are complex in the two opposite wedges $|W| < \sqrt{\eta^2 - 1}\, |U|$.
\end{itemize}
The linear model therefore has a true cone if and only if
\begin{equation}\label{eq:cone}
e_0 = 0 \qquad \text{and} \qquad \frac{a^2}{g^2} + \frac{b^2}{h^2} < 1 .
\end{equation}
The antisymmetric part has to vanish at the apex, but it need not vanish around it.

\subsection*{Recovery by symmetry}

Suppose that a symmetry operation reverses $y$, leaves $x$ and $z$ unchanged, and acts on the two basis states through a constant matrix $P$ with $P^2 = \mathbf{1}$. Suppose also that the effective Hamiltonian respects it:
\begin{equation}
P\, H(x, y, z)\, P = H(x, -y, z).
\end{equation}
If one state is even and the other odd, $P = \operatorname{diag}(1, -1)$. Conjugation by $P$ reverses both off-diagonal elements, so $H_{12}$ and $H_{21}$ are each odd in $y$. They vanish at $y = 0$ for all $x$ and $z$, which gives $e_0 = a = 0$. In the linear model,
\begin{equation}
H_{12} = (h + b) y, \qquad H_{21} = (h - b) y, \qquad D = g^2 x^2 + (h^2 - b^2) y^2 .
\end{equation}
Symmetry thus supplies the first condition in \eqref{eq:cone}. The second, $|b| < h$, remains a separate requirement: the slopes of $H_{12}$ and $H_{21}$ must have the same sign.

Consider instead an operation under which the two states have the same symmetry, so that $P = \pm\mathbf{1}$. Conjugation by $P$ then leaves $H$ unchanged, so $H$ takes the same value at a geometry and at its image under the operation. Since $X = gx$ and $Y = hy$ with $g, h > 0$ by P2, the operation must leave both $x$ and $y$ unchanged. It then imposes no condition on $H$ in the branching plane. This is why symmetry does not protect a same-symmetry crossing.

\subsection*{Recovery by a similarity constraint}

Require instead that
\begin{equation}\label{eq:constraint}
S H = H^T S
\end{equation}
for a real symmetric matrix $S(q)$ that is smooth and positive definite throughout the region, the crossing included. Then $SH$ is symmetric, and so is $S^{1/2} H S^{-1/2} = S^{-1/2} (SH) S^{-1/2}$. Hence $H$ is similar to a real symmetric matrix, and by the spectral theorem it is diagonalisable with real eigenvalues.

The scale of $S$ drops out of \eqref{eq:constraint}, so we may write
\begin{equation}
S = \begin{pmatrix} 1+u & v \\ v & 1-u \end{pmatrix}, \qquad u^2 + v^2 < 1,
\end{equation}
where the inequality expresses $\det S > 0$. The matrix $SH - H^T S$ is antisymmetric and has one independent element,
\begin{equation}
(1+u)(Y+e) - (1-u)(Y-e) - 2vX = 2(e + uY - vX).
\end{equation}
The constraint is therefore the single scalar equation
\begin{equation}\label{eq:evu}
e = vX - uY .
\end{equation}
It makes $e$ vanish wherever $X$ and $Y$ do. The three conditions for a diagonalisable degeneracy reduce to two, and the seam has dimension $N_{\mathrm{int}} - 2$ again. The Cauchy--Schwarz inequality gives $e^2 \le (u^2 + v^2)\rho^2$, and so
\begin{equation}
2\rho \sqrt{1 - u^2 - v^2} \le \Delta E \le 2\rho .
\end{equation}
The gap lies between two cones. For constant $u$ and $v$ we have $e_0 = 0$, $a = vg$, $b = -uh$ and $\eta^2 = u^2 + v^2 < 1$, so both conditions in \eqref{eq:cone} hold. A matrix with constant $e \ne 0$ cannot satisfy \eqref{eq:evu} on or inside its ellipse, since that would need $u^2 + v^2 \ge 1$. Imposing the constraint thus means changing $H$ itself.

In the three-state construction this change is made through the amplitudes. Take $S = \mathbf{1} + t t^T$, which is positive definite. Using \eqref{eq:f} to eliminate $t^T H$ gives $SH = A + w t^T + t w^T + \omega\, t t^T - t f^T$. All terms but the last add up to a symmetric matrix, so
\begin{equation}
S H - H^T S = f t^T - t f^T .
\end{equation}
Full decoupling, $f = 0$, satisfies the constraint. So does the weaker single condition $f_1 t_2 - f_2 t_1 = 0$, which keeps $H$ diagonalisable with real energies even when the residual is nonzero.

\subsection*{Numerical illustration: two excited states of bent water}

Consider a model of two excited $A'$ states of bent water, with $q_0$ assumed to lie at a geometry with unequal O--H bond lengths, of point group $C_s$. Three nuclei give $N_{\mathrm{int}} = 3$. The coordinates $x$, $y$ and $z$ are orthonormal combinations of the two bond displacements and the angle displacement multiplied by a fixed length. Reflection in the molecular plane leaves all three unchanged and acts as $\mathbf{1}$ on two $A'$ states. Exchange of the hydrogen atoms maps the neighbourhood of $q_0$ to that of a different geometry. Neither operation forces $e$ to vanish at $q_0$.

We assume $g = 2$ eV/\AA, $h = 0.8$ eV/\AA{} and a constant $e = 10$ meV. These are round model parameters, and the results belong to the model and not to the real molecule. By \eqref{eq:ellipse} the semi-axes are
\begin{equation}
x_e = 0.500\ \mathrm{pm}, \qquad y_e = 1.25\ \mathrm{pm},
\end{equation}
and the energies are complex over an area of 1.96 pm$^2$. The defective set is a two-dimensional elliptic cylinder around the $z$ axis. For $e = 0$ that axis would be the one-dimensional seam.

For comparison we keep the same $X$ and $Y$ and impose \eqref{eq:evu}, with assumed constants $u = 0.1$ and $v = 0.3$. This constrained model has $\eta = 0.316$, and along the $x$ axis its gap is $2g|x|\sqrt{1 - v^2}$. The table lists the gaps in meV along $y = 0$, where $\rho = g|x|$. Its last column is the overlap \eqref{eq:overlap} for constant $e$, with the limiting value on the boundary.

\begin{center}
\begin{tabular}{ccccc}
\hline
$x$ (pm) & $\Delta E$, $e = 0$ & $\Delta E$, constrained & $\Delta E$, constant $e$ & $|r_+^T r_-|$ \\
\hline
0 & 0 & 0 & $20.00\,i$ & -- \\
0.25 & 10.00 & 9.54 & $17.32\,i$ & -- \\
$x_e$ & 20.00 & 19.08 & 0 & 1 \\
0.505 & 20.20 & 19.27 & 2.84 & 0.990 \\
1 & 40.00 & 38.16 & 34.64 & 0.500 \\
5 & 200.00 & 190.79 & 199.00 & 0.100 \\
\hline
\end{tabular}
\end{center}

At $x = 0.505$ pm, just outside the boundary, the square-root law \eqref{eq:sqrt} with $\kappa = g$ and $\delta = x - x_e$ gives 2.83 meV, within one percent of the tabulated gap. The directions of the two eigenvectors there differ by 8.1 degrees. At $x = 5$ pm the first two terms of \eqref{eq:far} give 199.00 meV, and the gap is within one percent of that of the symmetric cone. At the centre the model with constant $e$ has the complex energies $E_0 \pm 10\,i$ meV, whereas the constrained model has a true cone, whose gap opens along $x$ with the finite slope 38.2 meV/pm.